# Diffusivity and Solubility from a Noisy Cumulative Permeation Curve: a program that tests the result

```python
"""Permeation through a barrier: what a cumulative curve determines.

Result under test: for a barrier of thickness L, initially empty, with source
face at concentration C and exit face at zero, the permeated amount per area is
    Q(t) = C L F(D t / L^2),
    F(s) = s - 1/6 - (2/pi^2) sum_n (-1)^n exp(-n^2 pi^2 s) / n^2.
Its steady slope D C / L fixes only the product D C, while slope and intercept
(-C L / 6), or the whole curve, fix D and C separately.
D: diffusivity (nm^2/s), C: source-side solubility (nm^-3), L: thickness (nm),
Q: permeated atoms per area (nm^-2), t: time (s), s: reduced time.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar
from scipy.special import erfc

ORDERS = np.arange(1, 61)
SIGNS = (-1.0) ** ORDERS


def reduced_amount(s):
    s = np.asarray(s, dtype=float)
    decay = np.exp(-np.multiply.outer(s, (ORDERS * np.pi) ** 2))
    return s - 1 / 6 - 2 / np.pi**2 * (decay @ (SIGNS / ORDERS**2))


def reduced_flux(s):
    s = np.asarray(s, dtype=float)
    decay = np.exp(-np.multiply.outer(s, (ORDERS * np.pi) ** 2))
    return 1 + 2 * decay @ SIGNS


def permeated(t, D, C, L):
    return C * L * reduced_amount(D * np.asarray(t) / L**2)


def simulate(s_values, a=0.0, biot=None, cells=100):
    """Finite-difference Q/(C L); diffusivity 1+a*u, exit flux biot*u."""
    h = 1 / cells
    unknowns = cells - 1 if biot is None else cells

    def rates(_, y):
        u = y[:-1]
        tail = [0.0] if biot is None else []
        full = np.concatenate(([1.0], u, tail))
        potential = full + 0.5 * a * full**2
        flux = -np.diff(potential) / h
        change = -np.diff(flux) / h
        if biot is None:
            out = flux[-1]
        else:
            out = biot * u[-1]
            change = np.append(change, 2 * (flux[-1] - out) / h)
        return np.append(change, out)

    answer = solve_ivp(rates, (0, max(s_values)), np.zeros(unknowns + 1),
                       method="LSODA", t_eval=s_values, rtol=1e-8,
                       atol=1e-10, lband=1, uband=1)
    assert answer.success
    return answer.y[-1]


def slope_and_lag(**options):
    q2, q3 = simulate([2.0, 3.0], **options)
    return q3 - q2, 3 - q3 / (q3 - q2)


def best_C(lnD, t, q, L):
    g = L * reduced_amount(np.exp(lnD) * t / L**2)
    C = g @ q / (g @ g)
    return C, np.sum((q - C * g) ** 2)


def fit(t, q, L):
    found = minimize_scalar(lambda x: best_C(x, t, q, L)[1],
                            bounds=(np.log(1e-3), np.log(1e-1)),
                            method="bounded", options={"xatol": 1e-9})
    return np.exp(found.x), best_C(found.x, t, q, L)[0]


def sensitivities(t, D, C, L):
    s = D * t / L**2
    return np.column_stack((C * L * s * reduced_flux(s),
                            permeated(t, D, C, L)))


def covariance(columns, sigma):
    return sigma**2 * np.linalg.inv(columns.T @ columns)


def product_sd(cov):
    return np.sqrt(cov[0, 0] + cov[1, 1] + 2 * cov[0, 1])


# Example inputs
L, D, C, sigma = 10.0, 0.01, 0.5, 0.05
T = 673.0
t = np.arange(500.0, 12001.0, 500.0)
s = D * t / L**2
lag = L**2 / (6 * D)
slope = D * C / L

# Diffusion equation solved directly, against the series and the asymptote
series_error = np.max(np.abs(simulate(s) - reduced_amount(s)))
assert series_error < 2e-4
sim_slope, sim_lag = slope_and_lag()
assert abs(sim_slope - 1) < 1e-4 and abs(sim_lag - 1 / 6) < 1e-4

# Sensitivities against numerical differentiation
step = 1e-5
J = sensitivities(t, D, C, L)
numD = (permeated(t, D * np.exp(step), C, L)
        - permeated(t, D * np.exp(-step), C, L)) / (2 * step)
numC = (permeated(t, D, C * np.exp(step), L)
        - permeated(t, D, C * np.exp(-step), L)) / (2 * step)
assert np.allclose(J, np.column_stack((numD, numC)), atol=1e-7)

# One synthetic experiment, rounded as printed
rng = np.random.default_rng(7)
q = np.round(permeated(t, D, C, L) + sigma * rng.normal(size=t.size), 3)
D_fit, C_fit = fit(t, q, L)
cov_fit = covariance(sensitivities(t, D_fit, C_fit, L), sigma)
sdD, sdC = np.sqrt(np.diag(cov_fit))
sdP = product_sd(cov_fit)
corr = cov_fit[0, 1] / (sdD * sdC)
assert abs(np.log(D_fit / D)) < 4 * sdD
assert abs(np.log(C_fit / C)) < 4 * sdC


def chi2(D_try, C_try):
    return np.sum((q - permeated(t, D_try, C_try, L)) ** 2) / sigma**2


chi_fit = chi2(D_fit, C_fit)
chi_fast = chi2(2 * D_fit, C_fit / 2)
chi_slow = chi2(D_fit / 2, 2 * C_fit)
assert 5 < chi_fit < 50 and min(chi_fast, chi_slow) > chi_fit + 100

# The misfit has a single minimum over a hundredfold range of D
scan = np.array([best_C(x, t, q, L)[1]
                 for x in np.linspace(np.log(1e-3), np.log(1e-1), 400)])
assert np.sum((scan[1:-1] < scan[:-2]) & (scan[1:-1] < scan[2:])) == 1

# Repeated experiments against the predicted errors
cov_true = covariance(J, sigma)
trials = 300
repeats = np.array([fit(t, permeated(t, D, C, L)
                        + sigma * rng.normal(size=t.size), L)
                    for _ in range(trials)])
logs = np.log(repeats / np.array([D, C]))
mc_sd = logs.std(axis=0, ddof=1)
pred_sd = np.sqrt(np.diag(cov_true))
assert np.allclose(mc_sd, pred_sd, rtol=0.2)
assert np.all(np.abs(logs.mean(axis=0))
              < 4 * pred_sd / np.sqrt(trials) + pred_sd**2)
mc_product = logs.sum(axis=1).std(ddof=1)
assert abs(mc_product / product_sd(cov_true) - 1) < 0.2

# Straight line through the late readings
late = t >= 6000
line = np.column_stack((t[late], np.ones(late.sum())))
S_line, I_line = np.linalg.lstsq(line, q[late], rcond=None)[0]
cov_line = covariance(line, sigma)
sdS, sdI = np.sqrt(np.diag(cov_line))
C_line = -6 * I_line / L
D_line = S_line * L / C_line
assert abs(S_line - slope) < 4 * sdS
assert abs(I_line + C * L / 6) < 4 * sdI

# Unknown zero level: the full curve fixes D and C, late readings hardly do
J_offset = np.column_stack((J, np.ones(t.size)))
cov_all = covariance(J_offset, sigma)
cov_late = covariance(J_offset[late], sigma)
sd_all, sd_late = np.sqrt(cov_all[0, 0]), np.sqrt(cov_late[0, 0])
assert sd_all < 0.2 and sd_late > 1 and product_sd(cov_late) < 0.06


def late_chi2_free_offset(D_try, C_try):
    r = q[late] - permeated(t[late], D_try, C_try, L)
    return np.sum((r - r.mean()) ** 2) / sigma**2


late_fit = late_chi2_free_offset(D_fit, C_fit)
late_fast = late_chi2_free_offset(2 * D_fit, C_fit / 2)
assert abs(late_fit - late_fast) < 1

# Wrong thickness
D_thick, C_thick = fit(t, q, 1.05 * L)
assert abs(D_thick / D_fit - 1.05**2) < 1e-5
assert abs(C_thick / C_fit - 1 / 1.05) < 1e-5

# Finite exit rate
biot = 100.0
b = biot / (1 + biot)
exit_slope, exit_lag = b, 1 / 2 - b / 3
for test_biot in (2.0, biot):
    tb = test_biot / (1 + test_biot)
    got = slope_and_lag(biot=test_biot)
    # slow exit leaves a small transient at the sampled times
    assert np.allclose(got, (tb, 1 / 2 - tb / 3), rtol=2e-3)

# Concentration-dependent diffusivity, mean-field size for assumed repulsion
kB = constants.k / constants.e
width, grain, site_density = 0.5, 10.0, 91.0
boundary_fraction = 2 * width / grain
occupancy = C / boundary_fraction / site_density
neighbours, repulsion = 6, 0.02
a = neighbours * repulsion * occupancy / (kB * T)


def varying_law(a):
    return (1 + a / 2,
            (1 / 6 + 5 * a / 24 + a**2 / 15) / (1 + a / 2) ** 3)


for test_a in (a, 1.0):
    assert np.allclose(slope_and_lag(a=test_a), varying_law(test_a),
                       rtol=1e-3)
var_slope, var_lag = varying_law(a)


def percent_from_lag(rel_slope, reduced_lag):
    return np.array([100 * (1 / (6 * reduced_lag) - 1),
                     100 * (6 * rel_slope * reduced_lag - 1)])


def percent_from_fit(curve):
    return 100 * (np.array(fit(t, curve, L)) / np.array([D, C]) - 1)


delay = 60.0
by_lag = [percent_from_lag(1.0, (lag + delay) * D / L**2),
          percent_from_lag(exit_slope, exit_lag),
          percent_from_lag(var_slope, var_lag)]
by_fit = [percent_from_fit(permeated(t - delay, D, C, L)),
          percent_from_fit(C * L * simulate(s, biot=biot)),
          percent_from_fit(C * L * simulate(s, a=a))]
assert np.max(np.abs(np.array(by_lag) - np.array(by_fit))) < 2.0

# Temperature, leakage into grains, source use, temperature of use
E_film, E_lattice, D0_lattice = 1.5, 2.9, 1.0
dT, T_use = 3.0, 378.0
temp_percent = 100 * (np.exp(E_film / kB * (1 / T - 1 / (T + dT))) - 1)
D_lattice = D0_lattice * 1e14 * np.exp(-E_lattice / (kB * T))
reach = np.sqrt(D_lattice * t[-1])
uptake = reach * quad(lambda x: erfc(x / 2), 0, np.inf)[0]
assert abs(uptake / (2 * reach / np.sqrt(np.pi)) - 1) < 1e-7
leak_percent = 100 * 2 * uptake / width
source_thickness, copper_density = 50.0, 85.0
source_percent = (100 * (permeated(t[-1], D, C, L) + C * L / 2)
                  / (source_thickness * copper_density))
slowdown = np.exp(E_film / kB * (1 / T_use - 1 / T))
lag_use_years = lag * slowdown / constants.year
energy_factor = np.exp(0.1 / kB * (1 / T_use - 1 / T))

print(f"Inputs: L = {L:.1f} nm, T = {T:.0f} K, noise = {sigma:.3f} nm^-2")
print(f"True D = {D:.4f} nm^2/s, true C = {C:.3f} nm^-3")
print(f"True slope = {slope:.3e} nm^-2 s^-1, lag = {lag:.1f} s")
print(f"True intercept = {-C * L / 6:.4f} nm^-2")
print(f"Reduced time of first, last reading = {s[0]:.2f}, {s[-1]:.2f}")
print(f"Series minus simulation, max |dQ|/(CL) = {series_error:.1e}")
print(f"Simulated slope, lag (reduced) = {sim_slope:.5f}, {sim_lag:.5f}")
print("Readings, t in s : Q in nm^-2")
for i in range(0, t.size, 4):
    print("  " + "  ".join(f"{t[j]:.0f}:{q[j]:.3f}" for j in range(i, i + 4)))
print(f"Fit D = {D_fit:.5f} nm^2/s, sd {100 * sdD:.2f} %")
print(f"Fit D converted = {D_fit * 1e-14:.3e} cm^2/s")
print(f"Fit C = {C_fit:.4f} nm^-3, sd {100 * sdC:.2f} %")
print(f"Fit C converted = {C_fit * 1e21:.3e} cm^-3")
print(f"Fit DC = {D_fit * C_fit:.5e} nm^-1 s^-1, sd {100 * sdP:.2f} %")
print(f"Correlation of ln D and ln C = {corr:.3f}")
print(f"Chi2 of fit = {chi_fit:.1f} for {t.size - 2} degrees of freedom")
print(f"Chi2 of (2D, C/2) = {chi_fast:.0f}; of (D/2, 2C) = {chi_slow:.0f}")
print(f"{trials} repeats: sd ln D, ln C = {mc_sd[0]:.4f}, {mc_sd[1]:.4f}")
print(f"Predicted sd ln D, ln C = {pred_sd[0]:.4f}, {pred_sd[1]:.4f}")
print(f"Late line: {late.sum()} readings from {t[late][0]:.0f} s")
print(f"Late slope = {S_line:.4e}, sd {sdS:.1e} nm^-2 s^-1")
print(f"Late intercept = {I_line:.4f}, sd {sdI:.4f} nm^-2")
print(f"Late line: DC = {S_line * L:.4e} nm^-1 s^-1")
print(f"Late line: C = {C_line:.4f} nm^-3, D = {D_line:.5f} nm^2/s")
print(f"Free zero level, all readings: sd ln D = {sd_all:.3f}")
print(f"Free zero level, late readings: sd ln D = {sd_late:.2f}")
print(f"  same late readings: sd ln(DC) = {product_sd(cov_late):.4f}")
print(f"  late chi2: fit {late_fit:.2f}, (2D, C/2) {late_fast:.2f}")
print(f"L taken 5 % high: D {100 * (D_thick / D_fit - 1):+.2f} %, "
      f"C {100 * (C_thick / C_fit - 1):+.2f} %")
print(f"Exit number kL/D = {biot:.0f}; heating delay = {delay:.0f} s")
print(f"Boundary volume fraction = {boundary_fraction:.2f}, "
      f"occupancy = {occupancy:.4f}")
print(f"Repulsion = {repulsion:.2f} eV, {neighbours} neighbours: a = {a:.4f}")
print("Bias in percent: D, C by lag formula | D, C by full fit")
for label, x, y in zip(("heating delay", "finite exit rate", "D varies with c"),
                       by_lag, by_fit):
    print(f"  {label}: {x[0]:+.2f}, {x[1]:+.2f} | {y[0]:+.2f}, {y[1]:+.2f}")
print(f"T +{dT:.0f} K at {E_film:.1f} eV: D {temp_percent:+.1f} %")
print(f"Lattice: D0 = {D0_lattice:.0f} cm^2/s, E = {E_lattice:.1f} eV, "
      f"D = {D_lattice:.1e} nm^2/s")
print(f"Lattice reach = {reach:.4f} nm; grain leakage < {leak_percent:.1f} %")
print(f"Used from {source_thickness:.0f} nm Cu source = {source_percent:.2f} %")
print(f"Lag extrapolated to {T_use:.0f} K = {lag_use_years:.1e} years")
print(f"  factor for 0.1 eV change of energy = {energy_factor:.2f}")
print("verified")
```

Printed output:

```
Inputs: L = 10.0 nm, T = 673 K, noise = 0.050 nm^-2
True D = 0.0100 nm^2/s, true C = 0.500 nm^-3
True slope = 5.000e-04 nm^-2 s^-1, lag = 1666.7 s
True intercept = -0.8333 nm^-2
Reduced time of first, last reading = 0.05, 1.20
Series minus simulation, max |dQ|/(CL) = 1.7e-05
Simulated slope, lag (reduced) = 1.00000, 0.16665
Readings, t in s : Q in nm^-2
  500:0.001  1000:0.054  1500:0.133  2000:0.263
  2500:0.480  3000:0.670  3500:0.952  4000:1.253
  4500:1.404  5000:1.643  5500:1.946  6000:2.187
  6500:2.424  7000:2.621  7500:2.916  8000:3.202
  8500:3.350  9000:3.644  9500:3.822  10000:4.102
  10500:4.325  11000:4.655  11500:4.853  12000:5.180
Fit D = 0.01009 nm^2/s, sd 3.53 %
Fit D converted = 1.009e-16 cm^2/s
Fit C = 0.4903 nm^-3, sd 4.35 %
Fit C converted = 4.903e+20 cm^-3
Fit DC = 4.94810e-03 nm^-1 s^-1, sd 0.89 %
Correlation of ln D and ln C = -0.997
Chi2 of fit = 13.1 for 22 degrees of freedom
Chi2 of (2D, C/2) = 1345; of (D/2, 2C) = 4109
300 repeats: sd ln D, ln C = 0.0346, 0.0428
Predicted sd ln D, ln C = 0.0347, 0.0429
Late line: 13 readings from 6000 s
Late slope = 4.9163e-04, sd 7.4e-06 nm^-2 s^-1
Late intercept = -0.7876, sd 0.0681 nm^-2
Late line: DC = 4.9163e-03 nm^-1 s^-1
Late line: C = 0.4726 nm^-3, D = 0.01040 nm^2/s
Free zero level, all readings: sd ln D = 0.064
Free zero level, late readings: sd ln D = 4.65
  same late readings: sd ln(DC) = 0.0274
  late chi2: fit 8.11, (2D, C/2) 8.20
L taken 5 % high: D +10.25 %, C -4.76 %
Exit number kL/D = 100; heating delay = 60 s
Boundary volume fraction = 0.10, occupancy = 0.0549
Repulsion = 0.02 eV, 6 neighbours: a = 0.1137
Bias in percent: D, C by lag formula | D, C by full fit
  heating delay: -3.47, +3.60 | -4.08, +4.40
  finite exit rate: -1.94, +0.97 | -1.92, +0.95
  D varies with c: +2.89, +2.72 | +2.56, +3.11
T +3 K at 1.5 eV: D +12.2 %
Lattice: D0 = 1 cm^2/s, E = 2.9 eV, D = 1.9e-08 nm^2/s
Lattice reach = 0.0152 nm; grain leakage < 6.9 %
Used from 50 nm Cu source = 0.18 %
Lag extrapolated to 378 K = 3.1e+04 years
  factor for 0.1 eV change of energy = 3.84
verified
```
